MAXWELL'S EQUAL-AREA RULE AS THE CONVEX ENVELOPE OF THE FREE ENERGY

Student: Below the critical temperature, a Dieterici isotherm falls, rises and falls again. The rule says to cut it with a horizontal line that leaves equal areas above and below. Why areas? And why that line?

Lecturer: Both answers come from minimising the free energy. First, the premises. One component is held at fixed temperature T, total volume V and total amount n. A homogeneous state of molar volume v has molar Helmholtz energy f(v), a smooth function, and its pressure is

p(v) = −f′(v).   (1)

A sample divided into homogeneous parts has the sum of their free energies. Interface energies and external fields are left out. Equilibrium is the division with the lowest total.

Student: And the model?

Lecturer: The Dieterici equation with constants a > 0 and b > 0, for v > b:

p(v) = [RT/(v − b)] exp[−a/(RTv)].   (2)

The premises include that f exists for every v > b, so (1) also holds on the rising part of the isotherm.


STEP 1. WHAT TWO PHASES MUST SHARE

Student: I was told that coexisting phases have equal pressure and equal chemical potential. I would like to see that follow from your premises.

Lecturer: Put a fraction 1 − x of the amount at molar volume v₁ and a fraction x at v₂, with 0 < x < 1 and v₁ < v₂. Per mole, the free energy and the constraint are

Φ = (1 − x) f(v₁) + x f(v₂),
(1 − x) v₁ + x v₂ = v, where v = V/n.

With a multiplier λ for the constraint, the conditions for a stationary Φ are

from v₁:  (1 − x)[f′(v₁) − λ] = 0,
from v₂:  x[f′(v₂) − λ] = 0,
from x:   f(v₂) − f(v₁) − λ(v₂ − v₁) = 0.

Neither x nor 1 − x is zero, so f′(v₁) = f′(v₂) = λ. By (1), both phases have the same pressure; call it p_s, so that λ = −p_s. The third condition becomes

f(v₁) + p_s v₁ = f(v₂) + p_s v₂.   (3)

Student: Where is the chemical potential in that?

Lecturer: A homogeneous sample has total free energy n f(V/n). Differentiate with respect to n at fixed V and T:

μ = f(v) + n f′(v)·(−V/n²) = f(v) − v f′(v) = f(v) + p v.

So (3) says μ(v₁) = μ(v₂). In the graph of f, the conditions say that one straight line of slope −p_s touches the curve at both v₁ and v₂. It is a common tangent.


STEP 2. FROM THE TANGENT TO THE AREAS

Lecturer: Rearrange (3), and integrate (1) between the same two volumes:

f(v₁) − f(v₂) = p_s (v₂ − v₁),
f(v₁) − f(v₂) = ∫ p(v) dv, from v₁ to v₂.

Subtracting gives

∫ [p(v) − p_s] dv = 0, from v₁ to v₂.   (4)

This is the equal-area rule.

Student: I object. Your integral runs through states on the rising part, where compression lowers the pressure. You cannot take the fluid through them in equilibrium.

Lecturer: The integral describes no process. The function f is defined on the whole interval by premise, and its derivative there is −p. The fundamental theorem of calculus then gives the difference of its end values.

Student: Fine. But you found a stationary point. It could be a maximum, or there could be several such pairs.

Lecturer: Both doubts require the shape of the isotherm, so we turn to the model.


STEP 3. THE SHAPE OF THE DIETERICI ISOTHERM

Lecturer: Use the scaled quantities

y = v/b,  κ = a/(bRT),  Π = pb/(RT).

Equation (2) becomes

Π(y) = exp(−κ/y)/(y − 1), for y > 1.   (5)

Its logarithmic derivative is

Π′/Π = κ/y² − 1/(y − 1) = −(y² − κy + κ)/[y²(y − 1)].   (6)

Since Π > 0, the sign of the slope is opposite to that of y² − κy + κ. This quadratic has two distinct real roots for κ > 4:

y± = [κ ± √(κ² − 4κ)]/2.

Student: Do both roots lie in the allowed range y > 1?

Lecturer: At y = 1 the quadratic equals 1, which is positive, and its lowest point is at κ/2 > 2. Both roots therefore lie to the right of 1. The condition κ > 4 reads

T < T_c = a/(4bR).

At κ = 4 the quadratic is (y − 2)², so the two turning points merge at v = 2b. Below T_c, write s₁ = b y₋ and s₂ = b y₊. The pressure falls from +∞ to a minimum p_min at s₁, rises to a maximum p_max at s₂, and then falls towards zero. By (2), p_min is positive.

Student: Can we write down f itself?

Lecturer: Yes, with the exponential integral Ei, whose derivative is dEi(z)/dz = exp(z)/z. Up to a term that depends on T alone, f = RTφ(y) with

φ(y) = Ei(−κ/y) − exp(−κ) Ei(κ − κ/y).   (7)

Differentiate the two terms:

d/dy Ei(−κ/y) = −exp(−κ/y)/y,
d/dy [exp(−κ) Ei(κ − κ/y)] = exp(−κ/y)/[y(y − 1)].

Hence

φ′ = −exp(−κ/y) {1/y + 1/[y(y − 1)]} = −exp(−κ/y)/(y − 1) = −Π(y).

Because f′(v) = (RT/b) φ′(y), this is (1). The term that depends on T alone cancels in every difference taken at fixed T.


STEP 4. ONE PRESSURE, ONE PAIR

Student: Now show me that there is a horizontal line with equal areas, and that there is no second one.

Lecturer: Choose a trial pressure P between p_min and p_max. Each of the three monotonic pieces of the isotherm meets it once, at volumes v₁ < v₂ < v₃. Define

A(P) = ∫ [p(v) − P] dv, from v₁ to v₃.

When P changes, so do the limits, but the integrand vanishes at both. The derivative is therefore

A′(P) = −(v₃ − v₁) < 0.   (8)

As P approaches p_min, v₁ and v₂ merge at s₁. What remains is the area above the line, so A tends to a positive value. As P approaches p_max, v₂ and v₃ merge at s₂. What remains is the area below the line, so A tends to a negative value. A continuous, strictly falling function that changes sign has one zero. Call that pressure p_s, and call its three volumes v_l, v_m and v_g.

Student: You used the outer pair. Why not let the middle volume coexist with one of the others?

Lecturer: Between v₁ and v₂ the isotherm lies below P, so the integral of p − P is negative. Between v₂ and v₃ it lies above P, so the integral is positive. Neither pair can satisfy (4). At P = p_min or P = p_max there are two distinct volumes, and the limits we just found show that the integral between them is not zero. At any other pressure there is at most one volume. The pair v_l, v_g is therefore the one solution of the conditions in Step 1.


STEP 5. THE TANGENT LIES BELOW THE CURVE

Student: That settles uniqueness. It does not settle whether this pair gives a minimum.

Lecturer: Compare f with the common tangent

L(v) = f(v_l) − p_s (v − v_l).

Let g = f − L. Then g′(v) = −[p(v) − p_s], and g(v_l) = 0. The equal-area rule gives g(v_g) = 0 as well. Now follow the sign of g′:

b < v < v_l:    p > p_s, so g falls, reaching zero at v_l.
v_l < v < v_m:  p < p_s, so g rises from zero.
v_m < v < v_g:  p > p_s, so g falls back to zero.
v > v_g:        p < p_s, so g rises from zero.

Thus g ≥ 0 everywhere, with equality at v_l and v_g alone. The common tangent touches f at two points and lies below it elsewhere.


STEP 6. THE CONVEX ENVELOPE AND THE LEVER RULE

Lecturer: Build a new function F by replacing the arch of f with the tangent:

F(v) = L(v) for v_l ≤ v ≤ v_g,
F(v) = f(v) otherwise.   (9)

By Step 5, F ≤ f. Its slope is −p(v) on the outer pieces and −p_s in between, and these values match at the joins. Since v_l < s₁ and v_g > s₂, the pressure falls with volume on both outer pieces. The slope of F therefore never decreases, which makes F convex.

Student: Convex, yes. But is it the convex envelope, meaning the largest convex function that nowhere exceeds f?

Lecturer: Take any convex function c with c ≤ f. Outside the interval, c ≤ f = F. Inside it, write v = (1 − x)v_l + x v_g. Convexity gives

c(v) ≤ (1 − x) c(v_l) + x c(v_g) ≤ (1 − x) f(v_l) + x f(v_g) = F(v).

The last equality holds because L is straight and touches f at both ends. No such c exceeds F, so F is the envelope.

Student: One more objection. You compared two phases. Perhaps a mixture of three or ten parts has a lower free energy.

Lecturer: Let part i hold a fraction x_i > 0 of the amount at molar volume v_i, with Σ x_i = 1 and Σ x_i v_i = v. A convex function lies on or above its tangent at v, so

F(v_i) ≥ F(v) + F′(v)(v_i − v).

Multiply by x_i and sum. The term with F′(v) drops out, and

Σ x_i f(v_i) ≥ Σ x_i F(v_i) ≥ F(v).   (10)

No division, whatever its number of parts, has a free energy below F(v). For v outside the interval from v_l to v_g, the homogeneous state reaches this bound, because there f(v) = F(v).

Student: And inside the interval?

Lecturer: There the tangent to F at v is L itself. Equality in (10) requires f(v_i) = L(v_i) for every part, and Step 5 allows this at v_l and v_g alone. The volume constraint then fixes the fraction x of the amount in the gas:

x = (v − v_l)/(v_g − v_l),  1 − x = (v_g − v)/(v_g − v_l).   (11)

This is the lever rule. The equilibrium pressure is −F′(v) = p_s throughout the interval, which is the horizontal line you asked about.


STEP 7. NUMBERS FOR A DIETERICI MODEL OF N₂

Student: Then let us put numbers in.

Lecturer: We take a Dieterici model fluid in the role of N₂, with assumed constants a = 0.19 Pa m⁶/mol² and b = 45 cm³/mol. The results belong to this model, not to real nitrogen. The model's critical temperature is

T_c = a/(4bR) = 127 K.

We choose T = 110 K, which gives κ = 4.617. This exceeds 4, so the isotherm has a loop. Its turning points are

s₁ = 65.9 cm³/mol, with p_min = 1.871 MPa,
s₂ = 142 cm³/mol, with p_max = 2.183 MPa.

Student: How do you find p_s without moving a ruler up and down?

Lecturer: Apply Newton's method to A(P) = 0. With (8), the next trial pressure is

P_new = P − A(P)/A′(P) = P + A(P)/(v₃ − v₁) = [f(v₁) − f(v₃)]/(v₃ − v₁).

The right-hand side is the mean of p(v) between v₁ and v₃. There p varies and stays between p_min and p_max, so its mean lies strictly between them and the next step again has three volumes. Geometrically, each step replaces the trial slope by the slope of the chord through the two points found.

Start halfway between p_min and p_max:

start:         P = 2.0270 MPa
first step:    P = 2.0867 MPa
second step:   P = 2.0908 MPa
fifth step:    P = 2.0909 MPa

The fourth and fifth steps agree to better than one part in a million. We take the fifth value as p_s. The coexisting molar volumes are

v_l = 55.04 cm³/mol,  v_g = 199.0 cm³/mol.

Student: I want to see the two areas.

Lecturer: The middle crossing is at v_m = 101.5 cm³/mol. Direct integration of the pressure gives

area below the line, from v_l to v_m:  5.891 J/mol,
area above the line, from v_m to v_g:  5.891 J/mol.

Now fill a vessel so that its overall molar volume is v = 100 cm³/mol. This lies between v_l and v_g, so the sample separates. The lever rule gives

x = (v − v_l)/(v_g − v_l) = 0.312.

Student: So that is the share of the vessel filled with gas?

Lecturer: No, x is the share of the amount. The gas occupies the volume x v_g per mole of sample, so its share of the vessel is x v_g/v = 0.622.

Student: And what does the fluid gain by separating?

Lecturer: The height of f above its envelope at this volume:

f(v) − F(v) = f(v) − f(v_l) + p_s (v − v_l) = 5.88 J/mol.

Separation at fixed temperature and volume lowers the Helmholtz energy by this amount per mole. The final state of the model has pressure p_s = 2.09 MPa, with a fraction 0.312 of its molecules in the gas and 0.688 in the liquid.